# Jackiw-Rebbi states and the surface cone of a band-inverted telluride, part 1

(Sections cited here and not found follow in the second part.)

## First half: a Dirac mass that changes sign

### 1. The sharp wall

Consider an electron with two orbital components that moves along \(z\). Its Hamiltonian is

\[
H_z = m(z)\,\tau_z - iA_1\tau_y\,\partial_z ,\qquad A_1>0 .
\]

The Pauli matrices \(\tau\) act on the two orbitals. The mass \(m\) is an energy, and \(A_1\) is an energy times a length. For constant \(m\) and wavevector \(k_z\), the two matrices anticommute, so \(H_z^2=m^2+A_1^2k_z^2\). The energies are \(\pm\sqrt{m^2+A_1^2k_z^2}\), with a gap \(2|m|\) whatever the sign of \(m\).

Now let \(m=-m_0\) for \(z<0\) and \(m=+m_0\) for \(z>0\), with \(m_0>0\). Each side has the same gap. To see what happens at the junction, use the eigenvectors of \(\tau_x\),

\[
\chi_s=\frac{1}{\sqrt2}\begin{pmatrix}1\\ s\end{pmatrix},\qquad \tau_x\chi_s=s\chi_s,\qquad s=\pm1 .
\]

Direct multiplication gives

\[
\tau_z\chi_s=\frac{1}{\sqrt2}\begin{pmatrix}1\\-s\end{pmatrix}=\chi_{-s},\qquad
i\tau_y\chi_s=\frac{1}{\sqrt2}\begin{pmatrix}s\\-1\end{pmatrix}=s\,\chi_{-s}.
\]

Hence, for any function \(f(z)\),

\[
H_z(\chi_s f)=\chi_{-s}\,(m f-sA_1f') . \tag{1}
\]

A state of zero energy needs the bracket to vanish, so \(f'=s\,m f/A_1\), because \(1/s=s\). For \(s=-1\) the solution falls on both sides:

\[
\psi_0=\sqrt{\frac{m_0}{A_1}}\;\chi_{-}\,e^{-m_0|z|/A_1}.
\]

The prefactor follows from \(\int e^{-2m_0|z|/A_1}dz=A_1/m_0\). For \(s=+1\) the solution grows on both sides and is rejected. There is one state in the middle of the gap, and its amplitude decays over \(A_1/m_0\).

Does the sharp wall bind anything else? Apply (1) twice. The second application has \(-s\) in place of \(s\), so the function becomes

\[
m(mf-sA_1f')+sA_1(mf-sA_1f')'=m^2f+sA_1m'f-A_1^2f'' . \tag{2}
\]

Here \(m'=2m_0\delta(z)\). For \(s=-1\) this is an attractive delta well. A bound function \(e^{-\kappa|z|}\) has a jump \(-2\kappa\) in its slope, and matching gives \(2\kappa A_1^2=2A_1m_0\), or \(\kappa=m_0/A_1\). Then \(E^2=m_0^2-A_1^2\kappa^2=0\). For \(s=+1\) the delta is repulsive and binds nothing. The zero mode is therefore the one bound state of the sharp wall.

### 2. A wall of any shape

The equation \(f'=s\,mf/A_1\) integrates for every profile:

\[
f_s(z)=f_s(0)\exp\left[\frac{s}{A_1}\int_0^z m(z')\,dz'\right]. \tag{3}
\]

Let \(m\) tend to \(M_-<0\) on the far left and to \(M_+>0\) on the far right. The integral of \(m\) from 0 to \(z\) then tends to \(+\infty\) in both directions: on the right a positive mass is integrated forwards, and on the left a negative mass is integrated backwards. The solution with \(s=-1\) is normalizable and the one with \(s=+1\) is not. This is the Jackiw-Rebbi state. Its energy does not depend on the width or the details of the wall, although its shape does.

If the mass runs from positive to negative, the two values of \(s\) change places. If it has the same sign at both ends, the exponent tends to opposite infinities, and neither solution is normalizable.

A zero-energy state can always be split into its two \(\tau_x\) parts. Equation (1) sends the parts into different components, which must vanish separately. The two cases \(s=\pm1\) thus exhaust the zero modes.

### 3. The further levels of a graded wall

Take \(m=m_0\tanh(z/w)\), a model of an intermixed interface. Since \(\int_0^z m\,dz'=m_0w\ln\cosh(z/w)\), the zero mode is

\[
f_-(z)\propto[\cosh(z/w)]^{-m_0w/A_1}.
\]

A wide wall also holds levels at other energies. Write \(Q=m+A_1\partial_z\) and \(Q^\dagger=m-A_1\partial_z\). By (1), \(Q\) takes the \(s=-1\) function to the \(s=+1\) component, and \(Q^\dagger\) brings it back. With \(m^2=m_0^2-m_0^2\,\mathrm{sech}^2(z/w)\) and \(m'=(m_0/w)\,\mathrm{sech}^2(z/w)\), equation (2) becomes

\[
Q^\dagger Q=-A_1^2\partial_z^2+m_0^2-m_0\left(m_0+\frac{A_1}{w}\right)\mathrm{sech}^2\frac zw ,
\]
\[
QQ^\dagger=-A_1^2\partial_z^2+m_0^2-m_0\left(m_0-\frac{A_1}{w}\right)\mathrm{sech}^2\frac zw .
\]

Set \(m_1=m_0-A_1/w\). The well in the second line has strength \(m_1(m_1+A_1/w)\). That is the well of the first line with \(m_0\) replaced by \(m_1\). Consequently

\[
QQ^\dagger[m_0]=Q^\dagger Q[m_1]+m_0^2-m_1^2 .
\]

The operators \(Q^\dagger Q\) and \(QQ^\dagger\) share their nonzero eigenvalues: if \(Q^\dagger Qf=E^2f\), then \(QQ^\dagger(Qf)=E^2(Qf)\), and the reverse holds in the same way. If \(m_1>0\), \(Q^\dagger Q[m_1]\) has a zero mode, so the first nonzero level has \(E^2=m_0^2-m_1^2\). Repeating the step with \(m_n=m_0-nA_1/w\) gives

\[
E_n^2=m_0^2-\left(m_0-\frac{nA_1}{w}\right)^2=\frac{2nm_0A_1}{w}-\frac{n^2A_1^2}{w^2},\qquad n<\frac{m_0w}{A_1}. \tag{4}
\]

The ladder ends when \(m_n\) first becomes zero or negative. Then \(-m_n(m_n+A_1/w)\ge0\), the well has become a barrier or vanished, and nothing is bound below the continuum at \(m_0^2\). The levels with \(n\ge1\) are called Volkov-Pankratov states. They occur at \(+E_n\) and \(-E_n\), and they need a wall wider than \(A_1/m_0\).

For numbers, take \(m_0=0.15\) eV, \(A_1=0.20\) eV nm and \(w=5.0\) nm. Then \(m_0w/A_1=3.75\), which allows \(n=1,2,3\), and \(A_1/w=0.04\) eV. The first level follows from

\[
E_1^2=2(0.15)(0.04)-(0.04)^2=0.0104\ \mathrm{eV^2},\qquad E_1=0.102\ \mathrm{eV}.
\]

The next two lie at 0.133 and 0.147 eV, close below the continuum at 0.150 eV. A wall narrower than \(0.20/0.15=1.33\) nm would keep the zero mode and lose all three.

### 4. Motion along the wall

A crystal also has motion in the plane and spin. Let \(\mathbf k=(k_x,k_y)\), let \(k\) be its length, and let the Pauli matrices \(\sigma\) act on the two members of each spin pair. Add

\[
H_\parallel=A_2\,\tau_x(k_x\sigma_y-k_y\sigma_x),\qquad A_2>0 . \tag{5}
\]

Its matrix \(\tau_x\) anticommutes with both \(\tau_z\) and \(\tau_y\), so the cross terms cancel in the square of the total. Also \((k_x\sigma_y-k_y\sigma_x)^2=k^2\), since \(\sigma_x\sigma_y+\sigma_y\sigma_x=0\). Therefore

\[
(H_z+H_\parallel)^2=H_z^2+A_2^2k^2 .
\]

Each level \(E_n\) of the wall becomes \(\pm\sqrt{E_n^2+A_2^2k^2}\). Both signs occur, because \(\tau_x\sigma_z\) anticommutes with every term of the Hamiltonian and so turns a state of energy \(E\) into one of energy \(-E\).

The zero mode gives \(E=\pm A_2k\). It has \(\tau_x=-1\), and \(H_\parallel\) commutes with \(\tau_x\). Within the two zero modes, one for each spin, the Hamiltonian is thus obtained by replacing \(\tau_x\) with \(-1\):

\[
H_{\rm surf}=A_2(\sigma_xk_y-\sigma_yk_x)=A_2k\,\boldsymbol\sigma\cdot\mathbf n,\qquad
\mathbf n=\frac{(k_y,-k_x)}{k}. \tag{6}
\]

On the upper branch \(\langle\boldsymbol\sigma\rangle=\mathbf n\), at a right angle to \(\mathbf k\). Reversing the motion reverses \(\boldsymbol\sigma\). A wall with the opposite sign change has \(\tau_x=+1\) and the opposite sense of rotation. No approximation has entered within the linear model: the cone is straight for any profile \(m(z)\) that changes sign in the stated way.

### 5. What the sign of a mass means

The sign of a uniform mass in the linear model can be changed by renaming the states. The matrix \(U=\tau_y\sigma_z\) anticommutes with \(\tau_z\) and commutes with \(\tau_y\). It also commutes with \(\tau_x\sigma_x\) and \(\tau_x\sigma_y\), because two minus signs cancel. Thus \(U\) turns \(m\) into \(-m\) and leaves the rest alone. A linear Dirac mass can be called inverted with respect to a neighbour, but not by itself.

A reference enters with the next order in wavevector. Replace the mass by

\[
m(z)+B_1k_z^2+B_2k^2\;\longrightarrow\; m(z)-B_1\partial_z^2+B_2k^2,\qquad B_1,B_2>0 .
\]

The renaming now reverses \(B_1\) and \(B_2\) as well, and the sign of the product \(MB_1\) survives, where \(M\) is the uniform mass. If \(M<0\), the total mass is negative at \(k_z=k=0\) and positive at large wavevector. The orbital order at the zone centre differs from the order farther out, and this is band inversion in the model.

### 6. Counting zero modes with the quadratic term

Take \(B_1\) uniform and \(k=0\). The term \(-B_1\partial_z^2\tau_z\) adds \(-B_1f''\) to the bracket in (1), so a zero mode satisfies

\[
mf-sA_1f'-B_1f''=0 . \tag{7}
\]

Let \(m\) equal the constants \(M_-<0\) and \(M_+>0\) outside a finite region. There \(f\) is a combination of exponentials \(e^{\lambda z}\), and for \(s=-1\)

\[
B_1\lambda^2-A_1\lambda-M_\pm=0 . \tag{8}
\]

On the left the two roots have the sum \(A_1/B_1>0\) and the product \(-M_-/B_1>0\). Both real parts are positive, so every solution decays towards \(z=-\infty\). On the right the product \(-M_+/B_1\) is negative: one root is negative and one positive, so a single solution decays outwards. Continue that solution to the left through the wall. It arrives as some combination of two decaying exponentials, whatever the wall looks like. Exactly one zero mode exists for each spin.

For \(s=+1\), the sign of \(A_1\) in (8) is reversed. Both solutions on the left now grow towards \(-\infty\), and there is no zero mode. The quadratic term has changed the profile (3) but not the count.

It does move the other levels. Diagonalizing the 5 nm wall on a Fourier grid with \(B_1=0.15\) eV nm² puts the first of them at 0.101 eV, about 1% below its value in the linear model.

In-plane motion adds \(B_2k^2\) to the mass on both sides. The count holds, and with it \(E=\pm A_2k\), as long as \(M_-+B_2k^2<0\).

### 7. Without a sign change

Suppose instead that \(m(z)\ge\mu>0\) everywhere. Let \(Q_sf\) be the left side of (7). For a real normalizable \(f\), integration by parts gives

\[
\int f\,Q_sf\,dz=\int\left(mf^2+B_1f'^2\right)dz\ge\mu\int f^2dz ,
\]

because \(ff'=(f^2)'/2\) integrates to zero. A complex \(f\) gives the same result for its real and imaginary parts. The Cauchy-Schwarz inequality then requires \(\|Q_sf\|\ge\mu\|f\|\), and hence \(|E|\ge\mu\). A dip in the gap that keeps the sign of the mass cannot pull a state to the middle of the gap.

## Second half: the surface of the telluride

### 8. Symbols and results carried over

The matrices \(\tau\) act on two orbitals and \(\sigma\) on a spin pair. The in-plane wavevector is \(\mathbf k\), with length \(k\). The constants \(A_1,A_2\) multiply the linear terms, and \(B_1,B_2\) the quadratic terms of the mass; all four are positive. The inverted material lies at \(z<0\). A wall from negative to positive mass binds one zero mode per spin, with \(\tau_x=-1\), and in-plane motion turns the pair into \(E=\pm A_2k\). In a region of constant mass, the zero mode is built from \(e^{\lambda z}\) with \(B_1\lambda^2-A_1\lambda-M=0\).

### 9. The telluride model

In a layered telluride such as Sb₂Te₃, the states next to the gap at the zone centre come mainly from \(p\) orbitals. One pair is even under inversion and has mostly antimony character; the other is odd and has mostly tellurium character. Let \(\tau_z=+1\) and \(-1\) denote them. To second order in wavevector I use

\[
H=D_1k_z^2+D_2k^2+(M+B_1k_z^2+B_2k^2)\tau_z+A_1k_z\tau_y+A_2\tau_x(k_x\sigma_y-k_y\sigma_x). \tag{9}
\]

Inversion is represented by \(\tau_z\) together with a change of sign of all wavevectors. It reverses \(\tau_x\) and \(\tau_y\), so the linear terms are unchanged. Time reversal, \(i\sigma_y\) with complex conjugation, reverses \(\tau_y\), every \(\sigma\) and every wavevector, and (9) is again unchanged.

For \(M<0\) the even pair lies below the odd pair at the zone centre: the bands are inverted. The terms \(D_1,D_2\) make the conduction and valence bands unequal. Spin-orbit coupling mixes true spin with orbital motion, so \(\sigma\) labels a pair of states, and the true spin polarization can be smaller than \(\langle\boldsymbol\sigma\rangle\).

A mass that changes sign binds exactly one zero mode per spin, whatever the shape of the wall and also with a uniform quadratic term, and in-plane motion turns the pair into a cone; model (9) now describes the telluride. It remains to derive its surface states at a hard wall with unequal bands, and to examine a numerical example, thin films and the real material.

Numerical values quoted here were computed with a short program.
